# Current crowding at the inner corner of a right-angled interconnect bend: test program

```python
# Result under test: at the inner corner of a right-angled bend in a thin
# conductor (metal angle 3*pi/2, insulating edges) the current density is
#     |J| = j0 * (4 w / (3 pi r))**(1/3)   as r -> 0,
# where w = width of both arms, j0 = current density far from the bend,
# r = distance from the inner corner. Dimensionless work uses w = 1, j0 = 1.
# The flow potential Phi obeys J = grad Phi. The conformal parameter u gives
# position z = (2/pi)(artanh u - arctan u) and |J| = 1/|u|.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi


def position(u):
    u = np.asarray(u, dtype=complex)
    return (2 / pi) * (np.arctanh(u) - np.arctan(u))


def density_at(r, direction):
    """|J|/j0 from the map; direction = phase of u (0 edge, pi/4 bisector)."""
    phase = np.exp(1j * direction)
    top = 1 - 1e-12 if direction == 0 else 50.0
    size = brentq(lambda a: abs(position(a * phase)) - r, 1e-3, top)
    return 1 / size


def corner_law(r):
    return (4 / (3 * pi * r)) ** (1 / 3)


def solve_fixed(matrix, values, fixed):
    """Solve matrix @ phi = 0 at free nodes with phi given at fixed nodes."""
    free = np.flatnonzero(~fixed & (matrix.diagonal() > 0))
    held = np.flatnonzero(fixed)
    phi = values.copy()
    rows = matrix[free]
    rhs = -rows[:, held] @ values[held]
    phi[free] = spsolve(rows[:, free].tocsc(), rhs,
                        permc_spec="MMD_AT_PLUS_A")
    return phi


def angular_exponent(angle, cells=600):
    """Lowest nonzero exponent from the angular operator, zero-flux ends."""
    h = angle / cells
    diagonal = np.full(cells, 2.0)
    diagonal[[0, -1]] = 1.0
    values = eigh_tridiagonal(diagonal / h**2, -np.ones(cells - 1) / h**2,
                              eigvals_only=True, select="i",
                              select_range=(0, 1))
    return np.sqrt(values[1])


def network(n, arm=2):
    """Resistor network of the sharp bend, n meshes per width.
    Inner corner at node (n, n), outer corner at node (0, 0)."""
    size = (1 + arm) * n
    metal = np.ones((size, size))
    metal[n:, n:] = 0
    pad = np.pad(metal, 1)
    gx = 0.5 * (pad[1:-1, 1:] + pad[1:-1, :-1])
    gy = 0.5 * (pad[1:, 1:-1] + pad[:-1, 1:-1])
    index = np.arange((size + 1) ** 2).reshape(size + 1, size + 1)
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    a, b, g = a[g > 0], b[g > 0], g[g > 0]
    matrix = coo_matrix((np.concatenate([-g, -g, g, g]),
                         (np.concatenate([a, b, a, b]),
                          np.concatenate([b, a, a, b]))),
                        shape=(index.size, index.size)).tocsr()
    values = np.zeros(index.shape)
    values[-1, :n + 1] = 1.0
    values[:n + 1, -1] = -1.0
    fixed = values != 0
    phi = solve_fixed(matrix, values.ravel(), fixed.ravel())
    phi = phi.reshape(index.shape)
    current = np.sum(gx[-1] * (phi[-1] - phi[-2]))
    squares = 2.0 / current - 2 * arm
    return phi / current, squares


def leading_coefficient(phi, n, r=0.5):
    """Coefficient of r^(2/3) cos(2 theta/3), by projection on an arc."""
    m = 4000
    theta = (np.arange(m) + 0.5) * (1.5 * pi / m)
    where = [(1 + r * np.cos(theta)) * n, (1 - r * np.sin(theta)) * n]
    sample = map_coordinates(phi, where, order=1)
    return 2 * np.mean(sample * np.cos(2 * theta / 3)) / r ** (2 / 3)


def rounded_peak(inner, radius, n):
    """Finite elements on half a bend. inner: points of the inner edge from
    the apex on the bisector to the arm end. Returns peak |J| / arm |J|."""
    length = np.concatenate([[0], np.cumsum(abs(np.diff(inner)))])
    grade = np.linspace(0, 1, 2 * n + 1) ** 2
    s = grade * length[-1]
    p_in = (np.interp(s, length, inner.real)
            + 1j * np.interp(s, length, inner.imag))
    p_out = -1 + (inner[-1].real + 1) * grade - 1j
    depth = np.linspace(0, 1, n + 1) ** 2
    points = p_in[:, None] + depth[None, :] * (p_out - p_in)[:, None]
    index = np.arange(points.size).reshape(points.shape)
    c00, c10 = index[:-1, :-1].ravel(), index[1:, :-1].ravel()
    c01, c11 = index[:-1, 1:].ravel(), index[1:, 1:].ravel()
    tri = np.vstack([np.column_stack([c00, c10, c11]),
                     np.column_stack([c00, c11, c01])])
    z = points.ravel()[tri]
    area = 0.5 * np.imag(np.conj(z[:, 1] - z[:, 0]) * (z[:, 2] - z[:, 0]))
    assert np.all(area < 0) or np.all(area > 0)   # no folded element
    side = np.column_stack([z[:, 2] - z[:, 1], z[:, 0] - z[:, 2],
                            z[:, 1] - z[:, 0]])
    local = np.real(side[:, :, None] * np.conj(side[:, None, :]))
    local = local / (4 * abs(area))[:, None, None]
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    matrix = coo_matrix((local.ravel(), (rows, cols)),
                        shape=(z_size := points.size, z_size)).tocsr()
    values = np.zeros(points.shape)
    values[-1] = 1.0
    fixed = np.zeros(points.shape, dtype=bool)
    fixed[[0, -1]] = True
    phi = solve_fixed(matrix, values.ravel(), fixed.ravel())
    arm_density = (phi @ (matrix @ phi)) / (inner[-1].imag + 1)
    edge = phi.reshape(points.shape)[:, 0]
    near = (s > 0) & (s < 0.3 * radius)
    slope = np.polyfit(s[near] ** 2, edge[near] / s[near], 1)[1]
    return slope / arm_density


def fillet(radius):
    angle = np.linspace(1.25 * pi, 1.5 * pi, 3001)
    arc = radius * (1 + 1j) + radius * np.exp(1j * angle)
    return np.concatenate([arc, np.linspace(radius, 2.0, 2001)[1:] + 0j])


def streamline(s, p):
    """Streamline crossing the bisector at t = i s; p = pi * potential."""
    t = np.tanh((np.asarray(p) + 2j * np.arctan(s)) / 2)
    return np.conj(position(np.sqrt(t)))


# --- exponents from the angular operator
nu_inner = angular_exponent(1.5 * pi)
nu_outer = angular_exponent(0.5 * pi)
assert abs(nu_inner - 2 / 3) < 1e-4 and abs(nu_outer - 2) < 1e-4

# --- sharp bend: network against the closed results
a1_formula = 1.5 * (4 / (3 * pi)) ** (1 / 3)
squares_formula = 1 - 2 * np.log(2) / pi
phi_coarse, squares_coarse = network(64)
n_fine = 128
phi_fine, squares_fine = network(n_fine)
a1_coarse = leading_coefficient(phi_coarse, 64)
a1_fine = leading_coefficient(phi_fine, n_fine)
assert abs(a1_fine / a1_formula - 1) < 0.01
assert abs(squares_fine - squares_formula) < 0.005
assert abs(squares_fine - squares_formula) < abs(
    squares_coarse - squares_formula)


def network_edge_density(k):
    return (phi_fine[n_fine + k + 1, n_fine]
            - phi_fine[n_fine + k - 1, n_fine]) * n_fine / 2


slope_network = np.log2(network_edge_density(16) / network_edge_density(8))
slope_map = np.log2(density_at(16 / n_fine, 0) / density_at(8 / n_fine, 0))
slope_limit = np.log2(density_at(2e-4, 0) / density_at(1e-4, 0))
assert abs(slope_network - slope_map) < 0.02
assert abs(slope_limit + 1 / 3) < 1e-4
outer_network = phi_fine[n_fine // 4, 0] - phi_fine[0, 0]
outer_formula = pi * 0.25**2 / 8
assert abs(outer_network / outer_formula - 1) < 0.02

# --- leading law and its first correction against the inverted map
r_test = 0.02
correction = (3 * pi * r_test / 4) ** (4 / 3) / 7
for direction, sign in ((0, 1), (pi / 4, -1)):
    ratio = density_at(r_test, direction) / corner_law(r_test)
    assert abs(ratio - 1 - sign * correction) < 1e-4


# --- divergence of atomic flux (mobility * J) near the corner
def field(z, u):
    for _ in range(20):
        u = u - (position(u) - z) * (1 - u**4) * pi / (4 * u**2)
    return np.conj(1 / u)


u_probe = 0.5 * np.exp(0.5j)
z_probe = complex(position(u_probe))
gradient = 0.5


def flux_divergence(slope):
    h = 1e-4
    total = 0.0
    for step, part in ((h, np.real), (1j * h, np.imag)):
        for sign in (1, -1):
            z = z_probe + sign * step
            mobility = 1 + slope * (z - z_probe).real
            total += sign * part(mobility * field(z, u_probe)) / (2 * h)
    return float(total)


div_uniform = flux_divergence(0.0)
div_graded = flux_divergence(gradient)
assert abs(div_uniform) < 1e-4
assert abs(div_graded) > 0.1

# --- example inputs (rough typical values for an aluminium line)
width_nm, thick_nm, radius_nm, oxide_nm = 1000.0, 500.0, 100.0, 1000.0
j0_MA = 1.0                  # MA/cm2
temperature = 378.0          # K
resistivity = 3.5            # microohm cm
electrons_nm3 = 180.0        # conduction electrons per nm3, 3 per atom
k_oxide = 1.2                # W/(m K)
activation = 0.6             # eV, diffusion along grain boundaries
charge_number = 5.0          # magnitude of effective charge number

# --- rounded corners
relative_radius = radius_nm / width_nm


def radius_ratio(s):
    return (4 * s**1.5 / (pi * (1 + s**2))
            / (1 - 2 * np.arctan(s) / pi))


s_apex = brentq(lambda s: radius_ratio(s) - relative_radius, 1e-3, 0.6)
stream_peak = s_apex ** -0.5
small_radius_peak = (4 / (pi * relative_radius)) ** (1 / 3)
three = streamline(s_apex, [-0.004, 0.0, 0.004])
sides = abs(three - np.roll(three, 1))
area3 = 0.5 * abs(np.imag(np.conj(three[1] - three[0])
                          * (three[2] - three[0])))
measured_radius = np.prod(sides) / (4 * area3)
edge_line = streamline(s_apex, np.linspace(0, 8, 20001))
measured_width = edge_line[-1].imag + 1
assert abs(measured_radius / measured_width / relative_radius - 1) < 3e-3
stream_fem = rounded_peak(edge_line, measured_radius, 160)
assert abs(stream_fem / stream_peak - 1) < 0.01
fillet_coarse = rounded_peak(fillet(relative_radius), relative_radius, 80)
fillet_peak = rounded_peak(fillet(relative_radius), relative_radius, 160)
fillet_small = rounded_peak(fillet(relative_radius / 5),
                            relative_radius / 5, 160)
fillet_slope = -np.log(fillet_small / fillet_peak) / np.log(5)
assert abs(fillet_peak / fillet_coarse - 1) < 0.01
assert abs(fillet_slope + 1 / 3) < 0.03

# --- neglected effects for the example
rho = resistivity * 1e-8
j0 = j0_MA * 1e10
density = electrons_nm3 * 1e27
k_fermi = (3 * pi**2 * density) ** (1 / 3)
free_path_nm = 1e9 * const.hbar * k_fermi / (density * const.e**2 * rho)
lorenz = pi**2 / 3 * (const.k / const.e) ** 2
k_metal = lorenz * temperature / rho
heat = rho * j0**2
line_rise = heat * thick_nm * oxide_nm * 1e-18 / k_oxide
corner_rise = heat * (width_nm * 1e-9) ** 2 / k_metal
healing_nm = np.sqrt(k_metal * thick_nm * oxide_nm / k_oxide)
per_kelvin = activation * const.e / (const.k * temperature**2)
stress_MPa = (charge_number * const.e * rho * j0 * density / 3
              * width_nm * 1e-9 / 1e6)
assert free_path_nm < radius_nm / 5 and healing_nm > 5 * width_nm

print(f"potential exponent, inner corner: {nu_inner:.5f}")
print(f"potential exponent, outer corner: {nu_outer:.5f}")
print(f"J exponent, map, r/w 1e-4 to 2e-4: {slope_limit:.5f}")
print(f"J exponent, network, r/w 1/16 to 1/8: {slope_network:.4f}")
print(f"J exponent, map, same distances: {slope_map:.4f}")
print(f"a1/(j0 w^(1/3)), formula: {a1_formula:.4f}")
print(f"a1, network 64 and 128 per width: {a1_coarse:.4f} {a1_fine:.4f}")
print(f"bend resistance, formula: {squares_formula:.4f} squares")
print(f"bend, network 64, 128: {squares_coarse:.4f} {squares_fine:.4f}")
print(f"outer corner Phi/(j0 w), r=w/4, formula: {outer_formula:.5f}")
print(f"outer corner Phi/(j0 w), network: {outer_network:.5f}")
print(f"prefactor (4/(3 pi))^(1/3): {corner_law(1.0):.4f}")
print(f"flux divergence, uniform mobility: {abs(div_uniform):.1e} j0/w")
print(f"flux divergence, graded mobility: {div_graded:.3f} j0/w")
print(f"  relative mobility gradient used: {gradient:.1f} per w")
print(f"line width: {width_nm:.0f} nm, thickness: {thick_nm:.0f} nm")
print(f"corner radius: {radius_nm:.0f} nm, oxide: {oxide_nm:.0f} nm")
print(f"far current density: {j0_MA:.1f} MA/cm2")
print(f"temperature: {temperature:.0f} K")
print(f"resistivity: {resistivity:.1f} microohm cm")
print(f"conduction electrons: {electrons_nm3:.0f} per nm3")
print(f"oxide heat conductivity: {k_oxide:.1f} W/(m K)")
print(f"activation energy: {activation:.1f} eV")
print(f"effective charge number, magnitude: {charge_number:.0f}")
print("sharp corner, MA/cm2: r in nm, law, edge, bisector")
for r_nm in (20, 50, 100, 200):
    r = r_nm / width_nm
    print(f"  {r_nm:4d} {j0_MA * corner_law(r):.3f} "
          f"{j0_MA * density_at(r, 0):.3f} "
          f"{j0_MA * density_at(r, pi / 4):.3f}")
print(f"streamline edge: s at apex: {s_apex:.4f}")
print(f"streamline edge, peak/j0, formula: {stream_peak:.3f}")
print(f"streamline edge, peak/j0, elements: {stream_fem:.3f}")
print(f"small-radius formula, peak/j0: {small_radius_peak:.3f}")
print(f"circular fillet, peak: {j0_MA * fillet_peak:.3f} MA/cm2")
print(f"  shift on halving mesh: {fillet_peak - fillet_coarse:.1e} MA/cm2")
print(f"fillet of one fifth radius, peak on this mesh: {j0_MA * fillet_small:.3f} MA/cm2")
print(f"fillet peak exponent in radius: {fillet_slope:.4f}")
print(f"fillet peak*(R/w)^(1/3)/j0: "
      f"{fillet_peak * relative_radius ** (1 / 3):.3f} (R), "
      f"{fillet_small * (relative_radius / 5) ** (1 / 3):.3f} (R/5)")
print(f"electron mean free path: {free_path_nm:.1f} nm")
print(f"sharp law at that distance: "
      f"{j0_MA * corner_law(free_path_nm / width_nm):.2f} MA/cm2")
print(f"metal heat conductivity: {k_metal:.0f} W/(m K)")
print(f"Joule rise of line, heat flowing straight down only: {line_rise:.2f} K")
print(f"temperature differences within bend, scale: {corner_rise:.3f} K")
print(f"thermal healing length: {healing_nm:.0f} nm")
print(f"diffusivity change at that line rise: {100 * per_kelvin * line_rise:.1f} %")
print(f"diffusivity differences within bend, scale: {100 * per_kelvin * corner_rise:.2f} %")
print(f"stress balancing wind over one width: {stress_MPa:.0f} MPa")
print("all good")
```

Printed output:

```
potential exponent, inner corner: 0.66667
potential exponent, outer corner: 2.00000
J exponent, map, r/w 1e-4 to 2e-4: -0.33333
J exponent, network, r/w 1/16 to 1/8: -0.3163
J exponent, map, same distances: -0.3099
a1/(j0 w^(1/3)), formula: 1.1273
a1, network 64 and 128 per width: 1.1260 1.1268
bend resistance, formula: 0.5587 squares
bend, network 64, 128: 0.5574 0.5582
outer corner Phi/(j0 w), r=w/4, formula: 0.02454
outer corner Phi/(j0 w), network: 0.02453
prefactor (4/(3 pi))^(1/3): 0.7515
flux divergence, uniform mobility: 1.7e-05 j0/w
flux divergence, graded mobility: 0.878 j0/w
  relative mobility gradient used: 0.5 per w
line width: 1000 nm, thickness: 500 nm
corner radius: 100 nm, oxide: 1000 nm
far current density: 1.0 MA/cm2
temperature: 378 K
resistivity: 3.5 microohm cm
conduction electrons: 180 per nm3
oxide heat conductivity: 1.2 W/(m K)
activation energy: 0.6 eV
effective charge number, magnitude: 5
sharp corner, MA/cm2: r in nm, law, edge, bisector
    20 2.769 2.775 2.762
    50 2.040 2.057 2.023
   100 1.619 1.652 1.585
   200 1.285 1.350 1.216
streamline edge: s at apex: 0.1732
streamline edge, peak/j0, formula: 2.403
streamline edge, peak/j0, elements: 2.403
small-radius formula, peak/j0: 2.335
circular fillet, peak: 2.820 MA/cm2
  shift on halving mesh: -1.4e-03 MA/cm2
fillet of one fifth radius, peak on this mesh: 4.837 MA/cm2
fillet peak exponent in radius: -0.3352
fillet peak*(R/w)^(1/3)/j0: 1.309 (R), 1.313 (R/5)
electron mean free path: 11.4 nm
sharp law at that distance: 3.34 MA/cm2
metal heat conductivity: 264 W/(m K)
Joule rise of line, heat flowing straight down only: 1.46 K
temperature differences within bend, scale: 0.013 K
thermal healing length: 10485 nm
diffusivity change at that line rise: 7.1 %
diffusivity differences within bend, scale: 0.06 %
stress balancing wind over one width: 17 MPa
all good
```
